# Schwarz Bounds for Skipping Short-Range Exchange Integrals: a program that tests the result

```python
"""
Result under test: the short-range kernel v(r) = erfc(omega r)/r has the
positive Fourier transform (4 pi/k^2)(1 - exp(-k^2/(4 omega^2))). Therefore
|(ab|cd)| <= Q_ab Q_cd with Q_ab = sqrt((ab|ab)), all with kernel v, and
exchange terms skipped by this estimate have a guaranteed total error.
Symbols: omega = range parameter, P = closed-shell density matrix,
K_mn = sum_ls P_ls (ml|ns), E = -1/4 sum_mn P_mn K_mn, tau = skip threshold.
Computed factors are sqrt((ab|ab) + shift): the shift allows for numerical
error in almost vanishing self-integrals, which the square root enlarges.
Algebra is in atomic units; printed numbers are in eV and angstrom.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.special import erf, erfc
from pyscf import ao2mo, dft, gto, lib, scf

lib.num_threads(1)
HARTREE = const.value("Hartree energy in eV")
BOHR = const.value("Bohr radius") * 1e10
omega = 0.11


def sr_kernel(r):
    return erfc(omega * r) / r


def sr_transform(k):
    return 4 * np.pi / k**2 * (-np.expm1(-k**2 / (4 * omega**2)))


def shell_kernel(r):
    return r**2 * np.exp(-r**2)


def gaussian_interaction(kernel, theta, distance):
    """Real-space integral for two unit Gaussians, reduced exponent theta."""
    def integrand(r):
        if distance == 0:
            weight = 4*np.pi*r**2 * (theta/np.pi)**1.5 * np.exp(-theta*r**2)
        else:
            weight = r / distance * np.sqrt(theta / np.pi) * (
                np.exp(-theta * (r - distance)**2)
                - np.exp(-theta * (r + distance)**2))
        return kernel(r) * weight
    top = distance + 10 / np.sqrt(theta)
    return quad(integrand, 0, top, limit=300, epsabs=1e-12)[0]


def closed_form(theta, distance):
    theta_lr = theta * omega**2 / (theta + omega**2)
    if distance == 0:
        return 2 * (np.sqrt(theta) - np.sqrt(theta_lr)) / np.sqrt(np.pi)
    return (erf(np.sqrt(theta) * distance)
            - erf(np.sqrt(theta_lr) * distance)) / distance


# Fourier transform from its definition, and its value at k = 0
for k in (0.03, 0.1, 0.3, 1.0, 3.0):
    radial = quad(lambda r: erfc(omega * r), 0, 8 / omega,
                  weight="sin", wvar=k, limit=300)[0]
    assert abs(4 * np.pi * radial / k / sr_transform(k) - 1) < 1e-6
volume = quad(lambda r: 4 * np.pi * r * erfc(omega * r), 0, 8 / omega)[0]
assert abs(volume * omega**2 / np.pi - 1) < 1e-8

# Real space against Fourier space, and the bound by the squared norm
for theta, distance in ((0.3, 2.0), (1.0, 5.0), (0.08, 9.0)):
    direct = gaussian_interaction(sr_kernel, theta, distance)
    fourier = quad(lambda k: k**2 * sr_transform(k)
                   * np.exp(-k**2 / (4 * theta))
                   * np.sinc(k * distance / np.pi) / (2 * np.pi**2),
                   1e-9, 14 * np.sqrt(theta), limit=300)[0]
    assert abs(direct - fourier) < 1e-8
    assert abs(direct - closed_form(theta, distance)) < 1e-8
    self_value = gaussian_interaction(sr_kernel, theta, 0)
    assert abs(self_value - closed_form(theta, 0)) < 1e-8
    assert 0 < self_value < np.pi / omega**2 * (theta / np.pi)**1.5

# A kernel that is nonnegative in real space but breaks the bound
for k in (1.0, 4.0):
    numeric = quad(lambda r: 4*np.pi*r*shell_kernel(r)*np.sin(k*r)/k,
                   0, 10)[0]
    formula = np.pi**1.5 * (1.5 - k**2 / 4) * np.exp(-k**2 / 4)
    assert abs(numeric - formula) < 1e-8
bad_bound = gaussian_interaction(shell_kernel, 10.0, 0)
bad_value = gaussian_interaction(shell_kernel, 10.0, 1.0)
assert bad_value > bad_bound and numeric < 0

print(f"omega = {omega / BOHR:.4f} 1/angstrom")
print(f"transform at k=0 = {volume * HARTREE * BOHR**3:.1f} eV angstrom^3")
for k_angstrom in (0.2, 1.0):
    k = k_angstrom * BOHR
    share = sr_transform(k) * k**2 / (4 * np.pi)
    print(f"short-range/full transform at k={k_angstrom} 1/angstrom:"
          f" {share:.4f}")
print("kernel r^2 exp(-r^2), reduced exponent 10, distance 1 (no units):")
print(f"  integral {bad_value:.4f}, false bound {bad_bound:.4f}")

# Silane molecules
bond, separation = 1.48, 5.0
corners = np.array([[1, 1, 1], [1, -1, -1], [-1, 1, -1], [-1, -1, 1]])


def silane(z_shifts, basis):
    atoms = []
    for z in z_shifts:
        shift = np.array([0.0, 0.0, z])
        atoms.append(("Si", shift))
        atoms += [("H", shift + bond * c / np.sqrt(3)) for c in corners]
    return gto.M(atom=atoms, basis=basis, verbose=0)


def solve(mol, functional=None):
    """Density matrix, full and short-range integrals, SR exchange energy."""
    full = mol.intor("int2e", aosym="s8")
    with mol.with_range_coulomb(omega):
        long_range = mol.intor("int2e", aosym="s8")
    if functional is None:
        field = scf.RHF(mol)
        field.conv_tol = 1e-11
    else:
        field = dft.RKS(mol)
        field.xc = functional
        field.grids.level = 2
        field.conv_tol = 1e-8
    field._eri = full
    field.kernel()
    assert field.converged
    density = np.array(field.make_rdm1())
    short = full - long_range
    exchange = scf.hf.dot_eri_dm(short, density, hermi=1)[1]
    return density, full, short, -0.25 * np.sum(density * exchange)


pair = silane((0.0, separation), "6-31g")
nao = pair.nao
P, full8, short8, energy_pair = solve(pair)

# Positivity of the matrix of integrals between all orbital products
gram = ao2mo.restore(4, short8, nao)
eigenvalues = np.linalg.eigvalsh(gram)
assert eigenvalues[0] > -1e-10

# Strict Cauchy-Schwarz test, no shift, on well-resolved products
diagonal = np.diag(gram).copy()
resolved = diagonal > 1e-6
root = np.sqrt(diagonal[resolved])
ratio_matrix = np.abs(gram[np.ix_(resolved, resolved)]) / np.outer(root, root)
ratios = ratio_matrix[np.triu_indices(len(root), 1)]
assert ratios.max() < 1 + 1e-6

# Smallest common shift of the self-integrals that makes every two-by-two
# block nonnegative, with a separate allowance for each integral
integral_error = 1e-11
clipped = np.sqrt(np.maximum(diagonal, 0))
raw_excess = (np.abs(gram) - np.outer(clipped, clipped)).max()
first, second = diagonal[:, None], diagonal[None, :]
reduced = np.maximum(np.abs(gram) - integral_error, 0)
denominator = (first + second) / 2 + np.hypot((first - second) / 2, reduced)
needed = ((reduced**2 - first * second)
          / np.maximum(denominator, 1e-200)).max()
shift = max(1.001 * needed, 1e-24)
assert shift < 1.01e-10
factors = np.sqrt(np.maximum(diagonal + shift, 0))
assert np.all(np.abs(gram)
              <= np.outer(factors, factors) + 1.01 * integral_error)

eri = ao2mo.restore(1, short8, nao)
self_short = np.einsum("mlml->ml", eri)
self_full = np.einsum("mlml->ml", ao2mo.restore(1, full8, nao))
assert np.all(self_short <= self_full + integral_error)
Q = np.sqrt(np.maximum(self_short + shift, 0))
Q_full = np.sqrt(np.maximum(self_full + shift, 0))
clear = self_short > 1e-6
Q_ratio = np.sqrt(self_short[clear] / self_full[clear])

print(f"two SiH4: Si-H {bond} angstrom, Si-Si {separation} angstrom")
print(f"orbitals {nao}, orbital pairs {len(gram)},"
      f" well resolved {resolved.sum()}")
print(f"lowest eigenvalue of pair matrix {eigenvalues[0]*HARTREE:.1e} eV")
print(f"highest eigenvalue of pair matrix {eigenvalues[-1]*HARTREE:.1f} eV")
print(f"negative computed self-integrals: {(diagonal < 0).sum()},"
      f" lowest {diagonal.min() * HARTREE:.1e} eV")
print(f"largest excess over unshifted bound {raw_excess*HARTREE:.1e} eV")
print(f"shift of self-integrals {shift * HARTREE:.1e} eV")
print(f"|integral|/bound, resolved products: max {ratios.max():.6f}")
print(f"|integral|/bound, resolved products: median {np.median(ratios):.2e}")
print(f"Q_short/Q_full, resolved: min {Q_ratio.min():.4f},"
      f" max {Q_ratio.max():.4f}")

# Complex product s(px + i py) on silicon: the conjugate is essential
index = {(lab[2], lab[3]): i for i, lab in
         enumerate(pair.ao_labels(fmt=None)) if lab[0] == 0}
s, x, y = index[("3s", "")], index[("3p", "x")], index[("3p", "y")]
sx_sx, sy_sy, sx_sy = eri[s, x, s, x], eri[s, y, s, y], eri[s, x, s, y]
without_conjugate = abs(sx_sx - sy_sy + 2j * sx_sy)
with_conjugate = sx_sx + sy_sy
assert without_conjugate < 1e-10 and with_conjugate > 1e-3
print(f"s(px+i py) with conjugate {with_conjugate * HARTREE:.4f} eV,"
      f" without {without_conjugate * HARTREE:.1e} eV")

# Skipping exchange terms: actual error against guaranteed bound
absP = np.abs(P)
weight_P = absP[None, :, None, :]
terms = eri * P[None, :, None, :]
estimate = Q[:, :, None, None] * Q[None, None] * weight_P
estimate_full = Q_full[:, :, None, None] * Q_full[None, None] * weight_P
K_all = terms.sum(axis=(1, 3))
assert abs(-0.25 * np.sum(P * K_all) - energy_pair) < 1e-9
# Numerical allowance when each integral may be off by integral_error
K_allowance = 1.01 * integral_error * absP.sum() + 1e-11
E_allowance = 0.25 * absP.sum() * K_allowance + 1e-9
term_allowance = 1.01 * integral_error * max(1.0, absP.max())
print(f"short-range exchange energy of pair {energy_pair*HARTREE:.4f} eV")
for tau_ev in (1e-2, 1e-4, 1e-6):
    tau = tau_ev / HARTREE
    skipped = estimate < tau
    delta_K = np.where(skipped, terms, 0.0).sum(axis=(1, 3))
    bound_K = np.where(skipped, estimate, 0.0).sum(axis=(1, 3))
    assert np.all(np.abs(delta_K) <= bound_K + K_allowance)
    kept_K = np.where(skipped, 0.0, terms).sum(axis=(1, 3))
    error = abs(-0.25 * np.sum(P * kept_K) - energy_pair)
    error_bound = 0.25 * np.sum(absP * bound_K)
    assert error <= error_bound + E_allowance
    assert not np.any(skipped & (np.abs(terms) > tau + term_allowance))
    negligible = np.abs(terms) < tau
    skipped_full = estimate_full < tau
    print(f"tau = {tau_ev:.0e} eV:")
    print(f"  skipped: short-range Q {100*skipped.mean():.2f} %,"
          f" full Q {100*skipped_full.mean():.2f} %")
    print(f"  truly below tau {100 * negligible.mean():.2f} %")
    print(f"  energy error {error * HARTREE:.2e} eV,"
          f" guaranteed bound {error_bound * HARTREE:.2e} eV")
    print(f"  largest K error {np.abs(delta_K).max() * HARTREE:.2e} eV,"
          f" largest K bound {bound_K.max() * HARTREE:.2e} eV")

# Outer silicon s densities moved apart: integral decays, bound does not
print("outer Si s densities moved apart:")
for R_angstrom in (5.0, 10.0, 15.0, 20.0):
    atoms = gto.M(atom=[("Si", (0, 0, 0)), ("Si", (0, 0, R_angstrom))],
                  basis="6-31g", verbose=0)
    s_shells = [b for b in range(atoms.nbas) if atoms.bas_angular(b) == 0]
    outer = [min((b for b in s_shells if atoms.bas_atom(b) == a),
                 key=lambda b: atoms.bas_exp(b).max()) for a in (0, 1)]
    assert len(atoms.bas_exp(outer[0])) == 1
    exponent = atoms.bas_exp(outer[0])[0]
    quartets = ((outer[0], outer[0], outer[1], outer[1]), (outer[0],) * 4)
    values = [atoms.intor_by_shell("int2e", q).item() for q in quartets]
    with atoms.with_range_coulomb(omega):
        values = [v - atoms.intor_by_shell("int2e", q).item()
                  for v, q in zip(values, quartets)]
    R = np.linalg.norm(np.diff(atoms.atom_coords(), axis=0))
    assert abs(values[0] - closed_form(exponent, R)) < 1e-11
    assert abs(values[1] - closed_form(exponent, 0)) < 1e-11
    assert values[0] < values[1]
    print(f"  R {R_angstrom:.0f} angstrom: integral"
          f" {values[0]*HARTREE:.3e} eV, bound {values[1]*HARTREE:.3f} eV")
print(f"  exponent of outer s orbital {exponent / BOHR**2:.4f} 1/angstrom^2")

# Sizes of effects outside the integral bound
energy_single = solve(silane((0.0,), "6-31g"))[3]
energy_large = solve(silane((0.0,), "def2-tzvp"))[3]
energy_hse = solve(silane((0.0,), "6-31g"), "HSE06")[3]
print("short-range exchange energy and its changes:")
print(f"  one SiH4, HF density, 6-31G {energy_single * HARTREE:.4f} eV")
print(f"  one SiH4, def2-TZVP minus 6-31G"
      f" {(energy_large - energy_single) * HARTREE:.4f} eV")
print(f"  one SiH4, HSE06 minus HF density"
      f" {(energy_hse - energy_single) * HARTREE:.4f} eV")
print(f"  pair minus two single molecules"
      f" {(energy_pair - 2 * energy_single) * HARTREE:.5f} eV")
print("checks complete")
```

It prints:

```
omega = 0.2079 1/angstrom
transform at k=0 = 1046.9 eV angstrom^3
short-range/full transform at k=0.2 1/angstrom: 0.2066
short-range/full transform at k=1.0 1/angstrom: 0.9969
kernel r^2 exp(-r^2), reduced exponent 10, distance 1 (no units):
  integral 0.3362, false bound 0.1182
two SiH4: Si-H 1.48 angstrom, Si-Si 5.0 angstrom
orbitals 42, orbital pairs 903, well resolved 546
lowest eigenvalue of pair matrix -2.1e-12 eV
highest eigenvalue of pair matrix 380.9 eV
negative computed self-integrals: 0, lowest 0.0e+00 eV
largest excess over unshifted bound 1.7e-06 eV
shift of self-integrals 1.6e-13 eV
|integral|/bound, resolved products: max 1.000000
|integral|/bound, resolved products: median 3.84e-02
Q_short/Q_full, resolved: min 0.7548, max 1.0000
s(px+i py) with conjugate 5.8056 eV, without 0.0e+00 eV
short-range exchange energy of pair -1121.6805 eV
tau = 1e-02 eV:
  skipped: short-range Q 94.08 %, full Q 93.65 %
  truly below tau 97.25 %
  energy error 3.63e-01 eV, guaranteed bound 7.97e+00 eV
  largest K error 1.76e-01 eV, largest K bound 1.73e+00 eV
tau = 1e-04 eV:
  skipped: short-range Q 79.57 %, full Q 79.08 %
  truly below tau 89.50 %
  energy error 1.70e-03 eV, guaranteed bound 7.53e-02 eV
  largest K error 1.62e-03 eV, largest K bound 1.19e-02 eV
tau = 1e-06 eV:
  skipped: short-range Q 64.61 %, full Q 64.21 %
  truly below tau 76.88 %
  energy error 4.14e-06 eV, guaranteed bound 7.75e-04 eV
  largest K error 6.20e-06 eV, largest K bound 1.06e-04 eV
outer Si s densities moved apart:
  R 5 angstrom: integral 4.933e-01 eV, bound 5.424 eV
  R 10 angstrom: integral 8.987e-03 eV, bound 5.424 eV
  R 15 angstrom: integral 3.928e-05 eV, bound 5.424 eV
  R 20 angstrom: integral 3.246e-08 eV, bound 5.424 eV
  exponent of outer s orbital 0.2780 1/angstrom^2
short-range exchange energy and its changes:
  one SiH4, HF density, 6-31G -560.8373 eV
  one SiH4, def2-TZVP minus 6-31G -1.9391 eV
  one SiH4, HSE06 minus HF density 0.5393 eV
  pair minus two single molecules -0.00584 eV
checks complete
```
